# Phonon relaxation of donor spins in silicon: valley repopulation and g modulation: verification in Python

```python
"""Spin-lattice relaxation of a shallow donor in silicon by one phonon.
Result under test:
 1/T1 = muB^2 B^2 w0^3/(2 pi hbar rho) * s * coth(hbar w0/2kT)
        * [K^2 F/2 + Ad^2 (1-2F)/4],  s = (2/vl^5 + 3/vt^5)/15
B: field, n: its unit vector, w0: spin angular frequency, rho: density,
vl, vt: sound speeds, F = nx^2 ny^2 + ny^2 nz^2 + nz^2 nx^2,
K = -2 Xi_u (g_par-g_perp)/(3 E_VO): valley repopulation coefficient,
Ad = A/3: donor average of the single-valley shear coefficient A.
Strains are tensor strains. Material inputs are rough typical values. The band inputs that set A
give g_par-g_perp = -0.015, not the 0.001 used in K, so A and the
relative weight of the two mechanisms are only illustrative.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

hbar, kB, eV = sc.hbar, sc.k, sc.e
muB = sc.physical_constants["Bohr magneton"][0]
muB_eV = muB / eV
rho, vl, vt = 2330.0, 9000.0, 5400.0
g0, dg = 1.9985, 1.0e-3
xi_u, e_vo, e_t2 = 9.0, 0.013, 0.012       # eV
so, shear_D, e12, e5 = 0.03, 12.0, 0.5, -4.0  # eV
a_orb, b_orb = 1.0, 1.0
K = -2 * xi_u * dg / (3 * e_vo)
A = -4 * so * a_orb * b_orb * shear_D / (e12 * e5)
Ad = A / 3
S = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
              [[1, 0], [0, -1]]], dtype=complex) / 2


def unit(v):
    v = np.array(v, dtype=float)
    return v / np.linalg.norm(v)


def cubic_F(n):
    return n[0]**2*n[1]**2 + n[1]**2*n[2]**2 + n[2]**2*n[0]**2


def coupling_tensor(n, k_rep, a_don):
    """Spin-flip tensor per unit muB*B, from explicit spin eigenvectors."""
    _, vec = np.linalg.eigh(np.einsum('i,ijk->jk', n, S))
    s = np.array([vec[:, 0].conj() @ op @ vec[:, 1] for op in S])
    M = a_don * (np.outer(n, s) + np.outer(s, n)) / 2
    for i in range(3):
        M[i, i] = k_rep * n[i] * s[i]
    return M


# Twelve valley-spin states: phonon strain between Zeeman eigenstates.
def donor_flip(n, B, strain):
    d1 = e_vo / 6
    d2 = (e_t2 - 4 * d1) / 2
    valley = np.full((6, 6), -d1)
    for i in range(6):
        valley[i, i] = 0
        valley[i, i ^ 1] = -d2
    H = np.kron(valley, np.eye(2)).astype(complex)
    V = np.zeros((12, 12), dtype=complex)
    for i in range(6):
        j = i // 2
        p, q = (j + 1) % 3, (j + 2) % 3
        block = slice(2*i, 2*i + 2)
        zee = (g0 - dg/3) * np.einsum('i,ijk->jk', n, S) + dg*n[j]*S[j]
        H[block, block] += muB_eV * B * zee
        V[block, block] = xi_u * strain[j, j] * np.eye(2)
        V[block, block] += (muB_eV * B * A * strain[p, q]
                            * (n[p]*S[q] + n[q]*S[p]))
    _, vec = np.linalg.eigh(H)
    return abs(vec[:, 0].conj() @ V @ vec[:, 1])


strain = np.array([[1.0, .35, -.4], [.35, -.2, .6], [-.4, .6, .5]])
worst_donor = 0.0
for direction in ([1, 2, 3], [1, 1, 0], [2, -1, 4]):
    n = unit(direction)
    direct = donor_flip(n, 2.0, strain)
    derived = muB_eV*2*abs(np.sum(coupling_tensor(n, K, Ad)*strain))
    worst_donor = max(worst_donor, abs(direct / derived - 1))
assert worst_donor < 2e-3  # higher orders in Zeeman energy / E_VO
diagonal = np.diag(np.diag(strain))
flip100 = donor_flip(unit([1, 0, 0]), 2.0, diagonal)
flip110 = donor_flip(unit([1, 1, 0]), 2.0, diagonal)
assert flip100 < 1e-8 * flip110


# Band model: orbitals Delta1, Delta2', and the Delta5 pair X, Y.
L = np.zeros((3, 4, 4), dtype=complex)
L[0, 0, 3], L[0, 1, 2] = 1j*a_orb, 1j*b_orb
L[1, 0, 2], L[1, 1, 3] = -1j*a_orb, -1j*b_orb
L[2, 2, 3] = -1j
L += L.conj().transpose(0, 2, 1)


def g_squared(strain_value, partner):
    orbital = np.diag([0, e12, e5, e5]).astype(complex)
    orbital[0, partner] = orbital[partner, 0] = shear_D*strain_value
    H = np.kron(orbital, np.eye(2))
    H += so * sum(np.kron(L[i], S[i]) for i in range(3))
    _, vec = np.linalg.eigh(H)
    pair = vec[:, 4:6]
    mu = [pair.conj().T @ (np.kron(L[i], np.eye(2))
          + sc.physical_constants["electron g factor"][0] * -1
          * np.kron(np.eye(4), S[i])) @ pair for i in range(3)]
    return np.array([[2*np.trace(x @ y).real for y in mu] for x in mu])


step = 1e-4
g_band = np.sqrt(np.trace(g_squared(0, 1)) / 3)
response = (g_squared(step, 1)-g_squared(-step, 1))/(4*step*g_band)
A_numeric = response[0, 1]
assert abs(A_numeric / A - 1) < 0.03  # higher spin-orbit orders; rms g as divisor
others = response.copy()
others[0, 1] = others[1, 0] = 0
assert np.max(abs(others)) < 1e-5 * abs(A)
axial = (g_squared(step, 2)-g_squared(-step, 2))/(4*step*g_band)
axial_ratio = 2 * abs(axial[0, 2] / A_numeric)


# Explicit phonon modes in a periodic box, with hbar = rho = muB = 1.
axis = np.arange(-52, 53)
Q = np.stack(np.meshgrid(axis, axis, axis, indexing='ij'), -1)
Q = Q.reshape(-1, 3).astype(float)
Qabs = np.linalg.norm(Q, axis=1)
box_vl, box_vt, width = 1.6, 1.0, 1.5


def box_rate(field, n, temperature):
    M = field * coupling_tensor(n, K, Ad)
    total = 0.0
    for speed, longitudinal in ((box_vl, True), (box_vt, False)):
        keep = (abs(speed*Qabs - field) < 4.5*width) & (Qabs > 0)
        q, size = Q[keep], Qabs[keep]
        w, qhat = speed * size, q / size[:, None]
        if longitudinal:
            polarizations = [qhat]
        else:
            e1 = np.cross(qhat, unit([1, np.sqrt(2), np.pi]))
            e1 /= np.linalg.norm(e1, axis=1)[:, None]
            polarizations = [e1, np.cross(qhat, e1)]
        thermal = np.ones_like(w)
        if temperature > 0:
            thermal += 2 / np.expm1(w / temperature)
        delta = np.exp(-(w-field)**2/(2*width**2))
        delta /= np.sqrt(2*np.pi) * width
        for e in polarizations:
            element = abs(np.sum((e @ M) * q, axis=1))**2
            total += np.sum(2*np.pi*element*thermal*delta
                            / (2*(2*np.pi)**3*w))
    return total


def angular_strength(n, k_rep, a_don):
    F = cubic_F(n)
    return k_rep**2 * F/2 + a_don**2 * (1 - 2*F)/4


n_test = unit([1, 2, 3])
box_s = (2/box_vl**5 + 3/box_vt**5) / 15
cold_high = box_rate(45.0, n_test, 0)
cold_low = box_rate(30.0, n_test, 0)
box_formula = 45.0**5*box_s*angular_strength(n_test, K, Ad)/(2*np.pi)
box_ratio = cold_high / box_formula
assert abs(box_ratio - 1) < 0.02  # finite box and broadened energy
cold_power = np.log(cold_high/cold_low) / np.log(1.5)
hot_power = np.log(box_rate(45.0, n_test, 2000.0)
                   / box_rate(30.0, n_test, 2000.0)) / np.log(1.5)
assert abs(cold_power - 5) < 0.06
assert abs(hot_power - 4) < 0.06


# Elastic waves from the Christoffel equation, averaged over directions.
def elastic_average(M, c11, c12, c44):
    z, wz = np.polynomial.legendre.leggauss(32)
    phi = (np.arange(64) + 0.5) * 2*np.pi/64
    zz, pp = np.meshgrid(z, phi, indexing='ij')
    r = np.sqrt(1 - zz**2)
    q = np.stack((r*np.cos(pp), r*np.sin(pp), zz), -1).reshape(-1, 3)
    weight = np.repeat(wz, 64) / 128
    C = (c12 + c44) * q[:, :, None] * q[:, None, :]
    for i in range(3):
        C[:, i, i] = c44 + (c11-c44) * q[:, i]**2
    eigenvalue, e = np.linalg.eigh(C)
    speed = np.sqrt(eigenvalue / rho)
    element = np.einsum('aim,ij,aj->am', e, M, q)
    return np.sum(weight[:, None] * abs(element)**2 / speed**5)


s_elastic = (2/vl**5 + 3/vt**5) / 15
c11_iso, c44_iso = rho*vl**2, rho*vt**2
for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1], [1, 2, 3]):
    n = unit(direction)
    for kk, aa in ((K, 0), (0, Ad), (K, Ad)):
        direct = elastic_average(coupling_tensor(n, kk, aa), c11_iso,
                                 c11_iso - 2*c44_iso, c44_iso)
        derived = s_elastic * angular_strength(n, kk, aa)
        assert abs(direct-derived) < 1e-8*s_elastic*(K**2 + Ad**2)
for theta in (0.2, 0.7, 1.3):
    n = np.array([np.sin(theta)/np.sqrt(2)]*2 + [np.cos(theta)])
    MR, MV = coupling_tensor(n, 1, 0), coupling_tensor(n, 0, 1)
    plane_R = np.sin(theta)**2*(1 + 3*np.cos(theta)**2)/4
    plane_V = np.cos(theta)**4 + np.sin(theta)**4/2
    assert np.isclose(np.sum(abs(MR)**2), plane_R/2)
    assert np.isclose(np.sum(abs(MV)**2), plane_V/4)


def rates(n, B, T):
    w = g0*muB*B/hbar
    common = (muB*B)**2*w**3*s_elastic/(2*np.pi*hbar*rho)
    common /= np.tanh(hbar*w/(2*kB*T))
    return (common*angular_strength(n, K, 0),
            common*angular_strength(n, 0, Ad))


B, T = 2.0, 0.1
w0 = g0*muB*B/hbar
n100, n110, n111 = unit([1, 0, 0]), unit([1, 1, 0]), unit([1, 1, 1])
c11, c12, c44 = 166e9, 64e9, 80e9
ratio_R = elastic_average(coupling_tensor(n110, K, 0), c11, c12, c44)
ratio_R /= s_elastic * angular_strength(n110, K, 0)
ratio_V = elastic_average(coupling_tensor(n100, 0, Ad), c11, c12, c44)
ratio_V /= s_elastic * angular_strength(n100, 0, Ad)
radius = 2e-9
qa = w0*radius/vt
size_loss = 1 - (1 + qa**2/4)**-4
tilt = np.deg2rad(5)
n_tilt = np.array([np.cos(tilt), np.sin(tilt), 0])
tilt_ratio = rates(n_tilt, B, T)[0] / rates(n100, B, T)[1]
static_strain = 1e-4
mixing = xi_u*static_strain/e_vo
hyperfine, kappa = 120e6, 20.0
hf_rate = w0**3/(2*np.pi*hbar*rho*vl**5)
hf_rate *= (kappa*sc.h*hyperfine/2)**2
integral = quad(lambda x: x**6*np.exp(-x)/(-np.expm1(-x))**2, 0, 80)[0]


def raman_estimate(field, temp):
    C = dg*(xi_u/e_vo)**2
    density = hbar*s_elastic/(4*np.pi**2*rho)
    return (2*np.pi*(C*muB*field/hbar)**2*density**2
            * (kB*temp/hbar)**7*integral)


print(f"Density: {rho:.0f} kg/m3; sound vl, vt: {vl:.0f}, {vt:.0f} m/s")
print(f"Donor g: {g0:.4f}; g_par-g_perp: {dg:.4f} (dimensionless)")
print(f"Xi_u: {xi_u:.1f} eV; A1-E, A1-T2: {e_vo*1e3:.1f}, {e_t2*1e3:.1f} meV")
print(f"Band spin-orbit xi: {so:.3f} eV; shear D: {shear_D:.1f} eV")
print(f"Band energies E12, E5: {e12:.2f}, {e5:.2f} eV")
print(f"Orbital elements a, b: {a_orb:.1f}, {b_orb:.1f} (dimensionless)")
print(f"Repopulation K: {K:.4f} (dimensionless)")
print(f"Single-valley A formula: {A:.4f} (dimensionless)")
print(f"Single-valley A diagonalized, rms g for g_perp: {A_numeric:.4f} (dimensionless)")
print(f"Donor average Ad: {Ad:.4f} (dimensionless)")
print(f"Largest donor coupling discrepancy: {worst_donor:.2e} (relative)")
print(f"Repopulation flip ratio [100]/[110] (zero up to rounding): {flip100/flip110:.1e}")
print(f"Box sum / rate formula: {box_ratio:.4f}")
print(f"Box field exponents cold, hot: {cold_power:.3f}, {hot_power:.3f}")
print(f"Elastic sum s: {s_elastic:.4e} s5/m5")
print(f"Example field: {B:.2f} T; temperature: {T:.2f} K")
print(f"Spin frequency: {w0/(2*np.pi*1e9):.3f} GHz")
print(f"Spin energy: {hbar*w0/eV*1e3:.4f} meV; /kB: {hbar*w0/kB:.3f} K")
print(f"Thermal factor coth: {1/np.tanh(hbar*w0/(2*kB*T)):.8f}")
for label, n in (("[100]", n100), ("[110]", n110), ("[111]", n111)):
    rr, rv = rates(n, B, T)
    print(f"{label} F: {cubic_F(n):.4f} (dimensionless)")
    print(f"{label} repopulation, single-valley: {rr:.4e}, {rv:.4e} 1/s")
    print(f"{label} total: {rr+rv:.4e} 1/s; T1: {1/(rr+rv):.2f} s")
    print(f"{label} cold rate/B^5: {(rr+rv)/B**5:.4e} 1/(s T5)")
warm_B, warm_T = 0.3, 1.2
warm = sum(rates(n110, warm_B, warm_T))
print(f"Warm case: {warm_B:.1f} T, {warm_T:.1f} K, field [110]")
print(f"Warm spin energy/kT: {g0*muB*warm_B/(kB*warm_T):.4f}")
print(f"Warm total: {warm:.4e} 1/s; T1: {1/warm:.4e} s")
print(f"Cubic elastic C11, C12, C44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"Cubic/isotropic repopulation rate [110]: {ratio_R:.3f}")
print(f"Cubic/isotropic single-valley rate [100]: {ratio_V:.3f}")
print(f"Donor radius: {radius*1e9:.1f} nm; transverse q*radius: {qa:.4f}")
print(f"Rate loss from donor size: {100*size_loss:.2f} %")
print(f"Axial-shear amplitude (two valley axes) / retained shear: {axial_ratio:.4f}")
print(f"Static strain: {static_strain:.1e}; Xi_u*strain/E_VO (not the E amplitude): {mixing:.4f}")
print(f"5 degree tilt, repopulation/[100] single-valley: {tilt_ratio:.4f}")
print(f"Hyperfine: {hyperfine/1e6:.0f} MHz; strain factor: {kappa:.0f}")
print(f"Hyperfine/spin frequency: {hyperfine*2*np.pi/w0:.5f}")
print(f"Hyperfine flip-flop estimate: {hf_rate:.3e} 1/s")
print(f"Raman estimate, example: {raman_estimate(B, T):.2e} 1/s")
print(f"Raman estimate, warm: {raman_estimate(warm_B, warm_T):.2e} 1/s")
print("no test failed")
```

Output:

```
Density: 2330 kg/m3; sound vl, vt: 9000, 5400 m/s
Donor g: 1.9985; g_par-g_perp: 0.0010 (dimensionless)
Xi_u: 9.0 eV; A1-E, A1-T2: 13.0, 12.0 meV
Band spin-orbit xi: 0.030 eV; shear D: 12.0 eV
Band energies E12, E5: 0.50, -4.00 eV
Orbital elements a, b: 1.0, 1.0 (dimensionless)
Repopulation K: -0.4615 (dimensionless)
Single-valley A formula: 0.7200 (dimensionless)
Single-valley A diagonalized, rms g for g_perp: 0.7244 (dimensionless)
Donor average Ad: 0.2400 (dimensionless)
Largest donor coupling discrepancy: 3.12e-04 (relative)
Repopulation flip ratio [100]/[110] (zero up to rounding): 2.7e-10
Box sum / rate formula: 1.0033
Box field exponents cold, hot: 4.990, 3.997
Elastic sum s: 4.5815e-20 s5/m5
Example field: 2.00 T; temperature: 0.10 K
Spin frequency: 55.943 GHz
Spin energy: 0.2314 meV; /kB: 2.685 K
Thermal factor coth: 1.00000000
[100] F: 0.0000 (dimensionless)
[100] repopulation, single-valley: 0.0000e+00, 6.3846e-03 1/s
[100] total: 6.3846e-03 1/s; T1: 156.63 s
[100] cold rate/B^5: 1.9952e-04 1/(s T5)
[110] F: 0.2500 (dimensionless)
[110] repopulation, single-valley: 1.1806e-02, 3.1923e-03 1/s
[110] total: 1.4998e-02 1/s; T1: 66.67 s
[110] cold rate/B^5: 4.6869e-04 1/(s T5)
[111] F: 0.3333 (dimensionless)
[111] repopulation, single-valley: 1.5741e-02, 2.1282e-03 1/s
[111] total: 1.7869e-02 1/s; T1: 55.96 s
[111] cold rate/B^5: 5.5842e-04 1/(s T5)
Warm case: 0.3 T, 1.2 K, field [110]
Warm spin energy/kT: 0.3356
Warm total: 6.8509e-06 1/s; T1: 1.4597e+05 s
Cubic elastic C11, C12, C44: 166, 64, 80 GPa
Cubic/isotropic repopulation rate [110]: 1.520
Cubic/isotropic single-valley rate [100]: 0.817
Donor radius: 2.0 nm; transverse q*radius: 0.1302
Rate loss from donor size: 1.68 %
Axial-shear amplitude (two valley axes) / retained shear: 0.1199
Static strain: 1.0e-04; Xi_u*strain/E_VO (not the E amplitude): 0.0692
5 degree tilt, repopulation/[100] single-valley: 0.0558
Hyperfine: 120 MHz; strain factor: 20
Hyperfine/spin frequency: 0.00215
Hyperfine flip-flop estimate: 3.012e-04 1/s
Raman estimate, example: 5.95e-15 1/s
Raman estimate, warm: 4.80e-09 1/s
no test failed
```
